**Van Vleck splitting of the 3s level and configuration mixing in Mn2+**

Within one configuration and with common orbitals, ionizing 3s in an ion whose 3d shell has spin S gives two final states separated by (2S+1) G2/5, where G2 is the exchange Slater integral of 3s and 3d. The program asserts this for the 100 states of spin projection zero of a model s1 d7 configuration, which cover every term, and for the 7S and 5S states of ionized Mn2+, comparing determinant matrices with radial quadrature. It also asserts that the squared coupling of 5S to 3s2 3p4 3d6 is 4/5 of the squared Slater integral R1(3s 3d; 3p 3p), and that 7S has no such coupling. The one-configuration splitting is 13.3 eV with ground-state orbitals and 14.45 eV with hole-state orbitals, about twice the rough measured size of 6.5 eV in MnF2, which is an outside input. Configuration interaction within 3s, 3p and 3d reduces it to 4.4 and 4.7 eV, a factor of about three. The mixing is thus strong enough to remove the overestimate, but this limited calculation falls below the measured size. It omits excitations outside these shells, relativity, spin-orbit coupling and the surroundings of the ion.

## Numerical check

```python
"""
Result under test: after ionization of 3s in an ion with a d^n shell of spin S,
    E(S-1/2) - E(S+1/2) = (2S+1) G2(3s,3d) / 5
within one configuration and with common orbitals.
G2 : exchange Slater integral of 3s and 3d (multipole 2)
R1 : Slater integral R1(3s 3d; 3p 3p), coupling 3s1 3p6 3d5 to 3s2 3p4 3d6
For Mn2+ the final states are 7S and 5S. Their splitting is also found by
configuration interaction (CI) within the 3s, 3p, 3d orbitals.
Algebra is in atomic units; printed energies are in eV, lengths in angstrom.
"""
from math import comb
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from pyscf import gto, scf, ao2mo
from pyscf.fci import cistring, direct_spin1

EV = physical_constants["Hartree energy in eV"][0]
ANGSTROM = physical_constants["Bohr radius"][0] * 1e10
ROUGH_MEASURED_EV = 6.5   # outside input: rough size seen in MnF2
BASIS = "def2-qzvp"
radius = np.geomspace(1e-5, 30.0, 8000)
log_radius = np.log(radius)


def orbital_l(mol, coeff, overlap):
    """Angular momentum of each orbital from its weight in the basis shells."""
    ao_l = []
    for shell in range(mol.nbas):
        l = mol.bas_angular(shell)
        ao_l += [l] * ((2 * l + 1) * mol.bas_nctr(shell))
    ao_l = np.array(ao_l)
    weights = []
    for l in range(ao_l.max() + 1):
        k = np.where(ao_l == l)[0]
        part = coeff[k]
        weights.append(np.sum(part * (overlap[np.ix_(k, k)] @ part), axis=0))
    return np.argmax(np.array(weights), axis=0)


def lowest_shells(mol, energy, coeff, overlap):
    """Indices of 1s-3s, 2p-3p and 3d, each ordered by energy."""
    l_of = orbital_l(mol, coeff, overlap)
    result = []
    for l, count in ((0, 3), (1, 6), (2, 5)):
        idx = np.where(l_of == l)[0]
        result.append(idx[np.argsort(np.asarray(energy)[idx])][:count])
    return result


def run_scf(charge, spin, occupation_3s, start=None):
    """Spherical open-shell Hartree-Fock with fixed shell occupations."""
    mol = gto.M(atom="Mn 0 0 0", basis=BASIS, charge=charge, spin=spin,
                verbose=0)
    mf = scf.ROHF(mol)
    overlap = mol.intor("int1e_ovlp")

    def occupy(mo_energy=None, mo_coeff=None):
        energy = mf.mo_energy if mo_energy is None else mo_energy
        coeff = mf.mo_coeff if mo_coeff is None else mo_coeff
        s, p, d = lowest_shells(mol, energy, np.asarray(coeff), overlap)
        occ = np.zeros(len(energy))
        occ[s[:2]] = 2
        occ[s[2]] = occupation_3s
        occ[p] = 2
        occ[d] = 1
        return occ

    mf.get_occ = occupy
    mf.conv_tol = 1e-9
    mf.conv_tol_grad = 1e-5
    mf.max_cycle = 150
    mf.kernel(dm0=start)
    assert mf.converged
    return mf


def radial_function(mol, orbitals):
    """Normalized radial part, read along one line through the nucleus."""
    direction = np.array([0.36, 0.48, 0.80])
    values = mol.eval_gto("GTOval_sph", radius[:, None] * direction) @ orbitals
    norms = trapezoid(values**2 * radius[:, None]**3, log_radius, axis=0)
    best = np.argmax(norms)
    return values[:, best] / np.sqrt(norms[best])


def slater_integral(k, first, second):
    """Double radial integral for two products R*R."""
    weighted = second * radius**3
    inner = cumulative_trapezoid(weighted * radius**k, log_radius, initial=0)
    outer = cumulative_trapezoid(weighted / radius**(k + 1), log_radius,
                                 initial=0)
    potential = inner / radius**(k + 1) + radius**k * (outer[-1] - outer)
    return trapezoid(first * potential * radius**3, log_radius)


def hamiltonian(h, eri, n_up, n_down):
    """Complete determinant matrix and the occupation strings of its rows."""
    norb = h.shape[0]
    n_strings = comb(norb, n_down)
    size = comb(norb, n_up) * n_strings
    address, matrix = direct_spin1.pspace(h, eri, norb, (n_up, n_down),
                                          np=size)
    address = np.asarray(address)
    up = np.asarray(cistring.make_strings(range(norb), n_up))
    down = np.asarray(cistring.make_strings(range(norb), n_down))
    return matrix, up[address // n_strings], down[address % n_strings]


def electrons_in(up, down, orbitals):
    return sum(((up >> o) & 1) + ((down >> o) & 1) for o in orbitals)


def lowest_related(matrix, reference):
    """Lowest eigenstate with at least 5 percent of the reference state."""
    energy, vectors = np.linalg.eigh(matrix)
    weight = (vectors.T @ reference)**2
    return energy, weight, int(np.argmax(weight > 0.05))


def analyse(mf):
    mol, coeff = mf.mol, np.asarray(mf.mo_coeff)
    s, p, d = lowest_shells(mol, mf.mo_energy, coeff,
                            mol.intor("int1e_ovlp"))
    core = coeff[:, np.r_[s[:2], p[:3]]]
    active = np.ascontiguousarray(coeff[:, np.r_[s[2], p[3:], d]])
    core_density = 2 * core @ core.T
    coulomb, exchange = mf.get_jk(mol, core_density)
    h = active.T @ (mf.get_hcore() + coulomb - exchange / 2) @ active
    h = np.ascontiguousarray(h)
    eri = ao2mo.restore(1, ao2mo.kernel(mol, active), 9)

    R = {"3s": radial_function(mol, active[:, :1]),
         "3p": radial_function(mol, active[:, 1:4]),
         "3d": radial_function(mol, active[:, 4:])}
    G2 = slater_integral(2, R["3s"] * R["3d"], R["3s"] * R["3d"])
    R1 = abs(slater_integral(1, R["3s"] * R["3p"], R["3p"] * R["3d"]))
    exchange_sd = eri[0, 4:, 4:, 0]
    assert np.allclose(exchange_sd, np.eye(5) * G2 / 5, atol=2e-5)

    # Septet: all nine active orbitals hold a spin-up electron.
    H7, up, down = hamiltonian(h, eri, 9, 3)
    septet = (down == 0b1110).astype(float)
    E7 = septet @ H7 @ septet
    e7, w7, i7 = lowest_related(H7, septet)

    # Quintet: spin projection 2; the 3s1 3p6 3d5 block is solved first.
    H5, up, down = hamiltonian(h, eri, 8, 4)
    n_s = electrons_in(up, down, [0])
    n_p = electrons_in(up, down, [1, 2, 3])
    in_A = (n_s == 1) & (n_p == 6)
    in_B = (n_s == 2) & (n_p == 4)
    A, B = np.where(in_A)[0], np.where(in_B)[0]
    eA, cA = np.linalg.eigh(H5[np.ix_(A, A)])
    flipped_s = np.where((up[A] == 0b111111110) & (down[A] == 0b1111))[0][0]
    share = cA[flipped_s]**2
    order = np.argsort(share)[::-1]
    i_quintet, i_septet = order[0], order[1]
    assert abs(share[i_quintet] - 5 / 6) < 1e-4
    assert abs(share[i_septet] - 1 / 6) < 1e-4
    assert abs(eA[i_septet] - E7) < 2e-5
    E5 = eA[i_quintet]
    assert abs((E5 - E7) - 6 * G2 / 5) < 2e-5

    # Coupling to 3s2 3p4 3d6: present for 5S and absent for 7S.
    block = H5[np.ix_(B, A)]
    coupled = block @ cA[:, i_quintet]
    V = np.linalg.norm(coupled)
    assert abs(V**2 - 0.8 * R1**2) < 1e-4
    assert np.linalg.norm(block @ cA[:, i_septet]) < 1e-4
    D = coupled @ H5[np.ix_(B, B)] @ coupled / V**2 - E5
    lowering = np.sqrt(D**2 / 4 + V**2) - D / 2

    reference = np.zeros(len(H5))
    reference[A] = cA[:, i_quintet]
    AB = np.where(in_A | in_B)[0]
    e_pair, w_pair, i_pair = lowest_related(H5[np.ix_(AB, AB)], reference[AB])
    e5, w5, i5 = lowest_related(H5, reference)
    return dict(h=h, eri=eri, G2=G2, R1=R1, V=V, D=D, lowering=lowering,
                share=share[i_quintet], single=E5 - E7,
                two_state=E5 - lowering - E7,
                pair=e_pair[i_pair] - E7, pair_weight=w_pair[i_pair],
                full=e5[i5] - e7[i7], shift7=E7 - e7[i7],
                shift5=E5 - e5[i5], levels=e5 - e7[i7], weights=w5,
                mean_r={name: trapezoid(f**2 * radius**4, log_radius)
                        for name, f in R.items()})


def test_all_parent_terms(data):
    """Every term of s1 d7 against its d7 parent, including low spin."""
    h, eri, g = data["h"], data["eri"], data["G2"] / 5
    d = np.arange(4, 9)
    sd = np.r_[0, d]
    hd = np.ascontiguousarray(h[np.ix_(d, d)])
    hsd = np.ascontiguousarray(h[np.ix_(sd, sd)])
    eri_d = np.ascontiguousarray(eri[np.ix_(d, d, d, d)])
    eri_sd = np.ascontiguousarray(eri[np.ix_(sd, sd, sd, sd)])
    parents = np.linalg.eigvalsh(hamiltonian(hd, eri_d, 4, 3)[0])
    quartets = np.linalg.eigvalsh(hamiltonian(hd, eri_d, 5, 2)[0])
    distance = np.min(abs(parents[:, None] - quartets[None, :]), axis=1)
    spin = np.where(distance < 1e-5, 1.5, 0.5)
    assert np.sum(spin == 1.5) == len(quartets)
    base = parents + h[0, 0] + 7 * eri[0, 0, 4, 4]
    predicted = np.sort(np.r_[base - g * (3.5 + spin),
                              base - g * (3.5 - spin - 1)])
    matrix, up, down = hamiltonian(hsd, eri_sd, 4, 4)
    one_s = np.where(electrons_in(up, down, [0]) == 1)[0]
    found = np.linalg.eigvalsh(matrix[np.ix_(one_s, one_s)])
    assert len(found) == len(predicted)
    error = np.max(abs(found - predicted))
    assert error < 5e-5
    return len(found), error


ground = run_scf(2, 5, 2)
hole_occ = np.array(ground.mo_occ)
s_shell = lowest_shells(ground.mol, ground.mo_energy,
                        np.asarray(ground.mo_coeff),
                        ground.mol.intor("int1e_ovlp"))[0]
hole_occ[s_shell[2]] = 1
start = np.asarray(ground.make_rdm1(ground.mo_coeff, hole_occ))
hole = run_scf(3, 6, 1, start)
frozen, relaxed = analyse(ground), analyse(hole)
n_levels, parent_error = test_all_parent_terms(relaxed)

print("Free Mn2+ ion, ROHF orbitals, basis", BASIS)
print(f"3s ionization energy to 7S, relaxed: "
      f"{(hole.e_tot - ground.e_tot) * EV:.2f} eV")
print(f"s1 d7 states compared with theorem: {n_levels}")
print(f"largest deviation in that comparison: {parent_error * EV:.1e} eV")
for title, x in (("Mn2+ 6S ground-state orbitals", frozen),
                 ("relaxed 3s-hole 7S orbitals", relaxed)):
    print(f"--- {title}")
    for name, value in x["mean_r"].items():
        print(f"mean radius {name}: {value * ANGSTROM:.3f} angstrom")
    print(f"G2(3s,3d): {x['G2'] * EV:.3f} eV")
    print(f"6 G2/5 from radial integral: {1.2 * x['G2'] * EV:.3f} eV")
    print(f"5S-7S, one configuration: {x['single'] * EV:.3f} eV")
    print(f"R1(3s 3d;3p 3p): {x['R1'] * EV:.3f} eV")
    print(f"coupling V: {x['V'] * EV:.3f} eV")
    print(f"mean energy distance D: {x['D'] * EV:.3f} eV")
    print(f"two-state lowering of 5S: {x['lowering'] * EV:.3f} eV")
    print(f"5S-7S, two-state model: {x['two_state'] * EV:.3f} eV")
    print(f"5S-7S, two configurations: {x['pair'] * EV:.3f} eV")
    print(f"5S-7S, full 3s3p3d CI: {x['full'] * EV:.3f} eV")
    print(f"one-configuration / full CI: {x['single'] / x['full']:.2f}")
print("--- details for the relaxed orbitals")
print(f"quintet share of flipped-3s determinant: {relaxed['share']:.4f}")
print(f"3s1 3p6 3d5 weight, two configurations: "
      f"{relaxed['pair_weight']:.3f}")
print(f"full-CI lowering of 7S: {relaxed['shift7'] * EV:.3f} eV")
print(f"full-CI lowering of 5S: {relaxed['shift5'] * EV:.3f} eV")
for i in np.where(relaxed["weights"] > 0.05)[0][:4]:
    print(f"5S state above 7S: {relaxed['levels'][i] * EV:.2f} eV, "
          f"strength {relaxed['weights'][i]:.3f}")
measured_ratio = relaxed["single"] * EV / ROUGH_MEASURED_EV
print(f"rough measured splitting (input): {ROUGH_MEASURED_EV:.1f} eV")
print(f"one-configuration / rough measured: {measured_ratio:.1f}")

# The formula is about twice the measured size, and CI removes a large part.
assert 1.5 < measured_ratio < 2.7
for x in (frozen, relaxed):
    assert 0 < x["full"] < x["single"] / 1.4
    assert 0 < x["pair"] < x["single"] / 1.3
    assert x["lowering"] > 0.6 * (x["single"] - x["pair"])
print("no test failed")
```

Printed output:

```
Free Mn2+ ion, ROHF orbitals, basis def2-qzvp
3s ionization energy to 7S, relaxed: 111.59 eV
s1 d7 states compared with theorem: 100
largest deviation in that comparison: 3.0e-05 eV
--- Mn2+ 6S ground-state orbitals
mean radius 3s: 0.456 angstrom
mean radius 3p: 0.483 angstrom
mean radius 3d: 0.582 angstrom
G2(3s,3d): 11.098 eV
6 G2/5 from radial integral: 13.318 eV
5S-7S, one configuration: 13.318 eV
R1(3s 3d;3p 3p): 16.194 eV
coupling V: 14.484 eV
mean energy distance D: 17.059 eV
two-state lowering of 5S: 8.280 eV
5S-7S, two-state model: 5.038 eV
5S-7S, two configurations: 3.883 eV
5S-7S, full 3s3p3d CI: 4.443 eV
one-configuration / full CI: 3.00
--- relaxed 3s-hole 7S orbitals
mean radius 3s: 0.449 angstrom
mean radius 3p: 0.474 angstrom
mean radius 3d: 0.528 angstrom
G2(3s,3d): 12.042 eV
6 G2/5 from radial integral: 14.450 eV
5S-7S, one configuration: 14.450 eV
R1(3s 3d;3p 3p): 16.936 eV
coupling V: 15.148 eV
mean energy distance D: 16.474 eV
two-state lowering of 5S: 9.006 eV
5S-7S, two-state model: 5.444 eV
5S-7S, two configurations: 4.053 eV
5S-7S, full 3s3p3d CI: 4.696 eV
one-configuration / full CI: 3.08
--- details for the relaxed orbitals
quintet share of flipped-3s determinant: 0.8333
3s1 3p6 3d5 weight, two configurations: 0.637
full-CI lowering of 7S: 0.781 eV
full-CI lowering of 5S: 10.535 eV
5S state above 7S: 4.70 eV, strength 0.631
5S state above 7S: 21.98 eV, strength 0.133
5S state above 7S: 23.73 eV, strength 0.080
5S state above 7S: 42.90 eV, strength 0.147
rough measured splitting (input): 6.5 eV
one-configuration / rough measured: 2.2
no test failed
```
